# Thickness sensitivity and roughness scattering in a finite square well

**Question**

I am estimating how thickness fluctuations scatter electrons in a thin channel. For hard walls $E=\pi^2/(2mL^2)$, so $dE/dL=-2E/L$, and the scattering rate goes as $L^{-6}$. My barriers are finite, with the same mass $m$ as the well. I am asked to show that

$$\frac{dE}{dL}=-\frac{2E}{L+2/\kappa}$$

and to say how much the penetration weakens the scattering.

I tried replacing $L$ by $L+2/\kappa$ in the hard-wall energy. But $\kappa$ depends on $E$, hence on $L$, so differentiating gives an extra term in $d\kappa/dL$. Is the formula only approximate? And can penetration matter much when hardly any of the electron is in the barrier?

**Answer**

For this model the formula is exact, and it holds for every bound level. Your extra term comes from differentiating an approximate energy. The condition that determines $E$ contains a second small term, and its derivative cancels yours.

I use atomic units in the algebra. The barrier height $V_0$ is held fixed, and $E$ is measured from the floor of the well, with $0<E<V_0$. Define

$$k=\sqrt{2mE},\qquad \kappa=\sqrt{2m(V_0-E)},\qquad k_0=\sqrt{2mV_0},$$

so that $k^2+\kappa^2=k_0^2$.

**The derivative**

Put the walls at $z=\pm L/2$. An even state is $\cos kz$ inside and decays as $e^{-\kappa|z|}$ outside. With equal masses, $\psi$ and $\psi'$ are both continuous, which gives $k\tan(kL/2)=\kappa$. For an odd state, $\sin kz$ inside, the same conditions give $\tan(kL/2)=-k/\kappa$. Since $\arctan(\kappa/k)=\pi/2-\arctan(k/\kappa)$, both cases combine into

$$kL=n\pi-2\arctan\frac{k}{\kappa},\qquad n=1,2,\dots$$

A right triangle with legs $k$ and $\kappa$ has hypotenuse $k_0$, so $\arctan(k/\kappa)=\arcsin(k/k_0)$. This form is convenient because $k_0$ does not depend on $L$:

$$kL=n\pi-2\arcsin\frac{k}{k_0}.$$

Differentiate with respect to $L$. The derivative of $\arcsin(k/k_0)$ with respect to $k$ is $1/\sqrt{k_0^2-k^2}=1/\kappa$, so

$$k+L\frac{dk}{dL}=-\frac{2}{\kappa}\frac{dk}{dL}
\quad\Longrightarrow\quad
\frac{dk}{dL}=-\frac{k}{L+2/\kappa}.$$

Because $E=k^2/2m$, we have $dE/dL=(k/m)\,dk/dL$, and therefore

$$\frac{dE}{dL}=-\frac{k^2/m}{L+2/\kappa}=-\frac{2E}{L+2/\kappa}.$$

**Where your extra term goes**

Write $L_{\rm eff}=L+2/\kappa$ and $x=k/\kappa$. For $n=1$ the quantization condition becomes

$$kL_{\rm eff}=\pi+2(x-\arctan x).$$

Your substitution drops the last term. Now differentiate the full equation. From $\kappa^2=k_0^2-k^2$,

$$\frac{d\kappa}{dL}=-\frac{k}{\kappa}\frac{dk}{dL}=\frac{k^2}{\kappa L_{\rm eff}}.$$

On the left, the variation of $2/\kappa$ contributes

$$-\frac{2k}{\kappa^2}\frac{d\kappa}{dL}=-\frac{2x^3}{L_{\rm eff}}.$$

On the right we need

$$\frac{dx}{dL}=\frac{1}{\kappa}\frac{dk}{dL}-\frac{k}{\kappa^2}\frac{d\kappa}{dL}
=-\frac{x(1+x^2)}{L_{\rm eff}}.$$

The derivative of $2(x-\arctan x)$ is then

$$\frac{2x^2}{1+x^2}\frac{dx}{dL}=-\frac{2x^3}{L_{\rm eff}}.$$

The two terms are equal and cancel, leaving $L_{\rm eff}\,dk/dL+k=0$, as before.

**The same result from the wall**

Moving the right wall outward by $\delta L$ removes a strip of barrier, so $\partial V/\partial L=-V_0\,\delta(z-z_R)$, where $z_R$ is the wall position. The Hellmann–Feynman theorem gives

$$\frac{dE}{dL}=-V_0|\psi(z_R)|^2.$$

To check this for an even state, let the inside amplitude be $A$. Matching gives $\cos^2(kL/2)=k^2/k_0^2$ and $\sin kL=2k\kappa/k_0^2$. The inside integral and the two barrier tails add up to

$$1=A^2\left[\frac L2+\frac{\sin kL}{2k}+\frac{\cos^2(kL/2)}{\kappa}\right]
=A^2\left[\frac L2+\frac{\kappa^2+k^2}{\kappa k_0^2}\right]
=\frac{A^2L_{\rm eff}}2.$$

Thus $|\psi(z_R)|^2=A^2k^2/k_0^2=2E/(V_0L_{\rm eff})$, and the formula follows again.

**From sensitivity to scattering**

Let the thickness be $L+D(\mathbf r)$, with $\mathbf r$ in the plane and one wall rough. To first order in $D$ the perturbation is $-V_0D(\mathbf r)\delta(z-z_R)$. Between two in-plane plane waves of the same subband, differing by wavevector $\mathbf q$, its matrix element is

$$M_q=-V_0|\psi(z_R)|^2D_q=\frac{dE}{dL}D_q.$$

The rate is therefore proportional to $S^2$, where $S=|dE/dL|$. For hard walls $S_\infty=\pi^2/(mL^3)$. For the lowest level of the finite well $S=k^2/(mL_{\rm eff})$. At the same $L$ and $m$,

$$r\equiv\frac{S}{S_\infty}=\left(\frac{kL}{\pi}\right)^2\frac{L}{L_{\rm eff}},
\qquad
\frac{\text{rate, finite}}{\text{rate, hard}}=r^2.$$

The first factor of $r$ is $E/E_\infty$: penetration lowers the energy. The second is the longer width in the denominator of $dE/dL$.

For a deep well, expand $x-\arctan x\simeq x^3/3$. Then $kL_{\rm eff}\simeq\pi+2x^3/3$, and

$$r\simeq\left(\frac{L}{L_{\rm eff}}\right)^3\left(1+\frac{4x^3}{3\pi}\right),
\qquad
r^2\approx\left(1+\frac{2}{\kappa L}\right)^{-6}.$$

Because $x>\arctan x$, the exact $kL_{\rm eff}$ exceeds $\pi$, so this last expression slightly underestimates $r^2$. To first order in $1/(\kappa L)$ the fractional reduction of the rate is $12/(\kappa L)$, six times the fractional increase $2/(\kappa L)$ in width. This first-order estimate needs $\kappa L\gg12$; for thinner wells keep the full sixth power while $k/\kappa$ remains small, and use the exact $r$ when it does not.

This also answers your question about probability. The two tails together hold

$$P_{\rm out}=2|\psi(z_R)|^2\int_0^\infty e^{-2\kappa s}\,ds
=\frac{|\psi(z_R)|^2}{\kappa}=\frac{S}{V_0\kappa}
=\frac{2k^2}{k_0^2\kappa L_{\rm eff}}.$$

In a deep well $k\approx\pi/L$, so $P_{\rm out}$ is of third order in $1/(\kappa L)$, while the change in the rate is of first order. A small outside probability does not imply a small effect on scattering.

**How the power law changes**

The local exponent follows from $\ln S=\ln 2E-\ln L_{\rm eff}$. We have $d\ln E/dL=-2/L_{\rm eff}$, and from $d\kappa/dL$ above $dL_{\rm eff}/dL=1-2k^2/(\kappa^3L_{\rm eff})$. Hence

$$\frac{d\ln S^2}{d\ln L}=-\frac{2L}{L_{\rm eff}}
\left[3-\frac{2k^2}{\kappa^3L_{\rm eff}}\right].$$

This tends to $-6$ for a wide, deep well.

In the opposite limit the sensitivity does not diverge. With $\theta=kL/2$, the lowest level has $k=k_0\cos\theta$, $\kappa=k_0\sin\theta$ and $L=2\theta/(k_0\cos\theta)$. Substitution in $S=2E/L_{\rm eff}$ gives

$$S=V_0k_0\,\frac{\cos^3\theta\,\sin\theta}{\theta\sin\theta+\cos\theta}.$$

As $L\to0$, $\theta\simeq k_0L/2$ and $S\simeq V_0k_0^2L/2=mV_0^2L$, which vanishes. The maximum, found numerically, is $S=0.2907\,V_0k_0$ at $k_0L=1.0745$. Below that width, thinning the well reduces its thickness sensitivity, because the state spreads into the barriers.

**A numerical case**

Take a 2 nm Si(100) film between CaF$_2$ barriers, with rough typical values $V_0=2.4$ eV and quantization mass $0.92\,m_0$. The lowest level has $E=0.0797$ eV, $k=1.388$ nm$^{-1}$ and $\kappa=7.485$ nm$^{-1}$. Then $L_{\rm eff}=2+0.267=2.267$ nm and

$$\frac{dE}{dL}=-\frac{2(0.0797)}{2.267}=-0.0703\ \text{eV/nm}
=-0.00703\ \text{eV/Å}.$$

Diagonalizing the well in a sine basis and moving one wall, with no use of the matching condition, gives the same slope to the digits shown. The hard-wall energy is $0.1022$ eV and the hard-wall slope is $-0.1022$ eV/nm; the numbers coincide only because $2/L=1$ nm$^{-1}$ here. The two factors in $r$ are

$$r=\frac{0.0797}{0.1022}\times\frac{2}{2.267}=0.780\times0.882=0.688,
\qquad r^2=0.474.$$

So penetration removes about 53% of the hard-wall scattering rate, although only 0.39% of the probability lies in the barriers. The deep-well law gives 0.471. The local exponent of the rate is $-5.29$. At the same barrier height and mass, the rate ratio changes with thickness as follows:

| $L$ (nm) | $r^2$ | deep-well law |
|---|---|---|
| 1 | 0.237 | 0.230 |
| 3 | 0.603 | 0.602 |
| 5 | 0.735 | 0.735 |
| 8 | 0.824 | 0.824 |

The maximum of $S$ would fall near $L=0.14$ nm here. That is about one atomic step, where an effective-mass well no longer describes silicon.

The coupling can be tested too. A ripple $D=A\cos Qx$ couples the in-plane states at $\pm Q/2$ with matrix element of size $SA/2$, so it opens a gap $SA$. A two-dimensional diagonalization of this film with $A=0.01$ nm and $Q=0.5$ nm$^{-1}$ gives $0.9999\,SA$ with 60 sine modes across the film and $1.0000\,SA$ with 120 or more. At $A=0.198$ nm it gives $1.004\,SA$.

**What this does to mobility**

Take Gaussian roughness with $\langle D(\mathbf r)D(0)\rangle=\Delta^2e^{-r^2/\Lambda^2}$ (here $r$ is distance). Its Fourier transform is $\pi\Delta^2\Lambda^2e^{-q^2\Lambda^2/4}$. For in-plane mass $m_t$ and wavevector $k_t$, the golden rule with the momentum-loss weight $1-\cos\phi$ gives

$$\frac1\tau=m_tS^2\pi\Delta^2\Lambda^2\int_0^{2\pi}\frac{d\phi}{2\pi}(1-\cos\phi)\,e^{-q^2\Lambda^2/4}.$$

Elastic scattering through $\phi$ has $q^2=2k_t^2(1-\cos\phi)$. With $a=k_t^2\Lambda^2/2$ the exponent is $-a(1-\cos\phi)$. The averages of $e^{a\cos\phi}$ and $\cos\phi\,e^{a\cos\phi}$ are the modified Bessel functions $I_0(a)$ and $I_1(a)$, so

$$\frac1\tau=\pi m_tS^2\Delta^2\Lambda^2e^{-a}[I_0(a)-I_1(a)].$$

The well enters through $S^2$ alone. For a dilute electron gas with one parabolic subband, the mobility is $e\langle\tau\rangle/m_t$, with

$$\langle\tau\rangle=\int_0^\infty u\,e^{-u}\,\tau(uk_BT)\,du.$$

With $m_t=0.19\,m_0$, $\Delta=0.14$ nm, $\Lambda=4$ nm and 300 K, the unscreened roughness-limited mobility is about 7400 cm$^2$/Vs for the finite barriers and 3500 cm$^2$/Vs for hard walls. Their ratio is $1/r^2=2.11$, with roughness, temperature and in-plane mass held fixed.

**How far to trust it for a real film**

These mobilities are not predictions of the total mobility: phonons and charged impurities are left out, and phonons alone limit bulk silicon to roughly 1400 cm$^2$/Vs at room temperature. The equal-mass assumption is reasonable for this orientation: a rough CaF$_2$ tunnelling mass of $1.0\,m_0$ changes $S$ from 0.0703 to 0.0693 eV/nm. It would be poor for Si(111), whose quantization mass is about $0.26\,m_0$, although CaF$_2$ grows smoothly more readily on that face. One-step roughness on Si(100) is therefore optimistic. Image charges matter more. For a uniform change of thickness, an estimate with static permittivities and the hard-wall density adds 0.011 eV/nm to $S$; roughness of short wavelength feels less of this term. Adding the full 0.011 eV/nm to both slopes changes $r^2$ from 0.47 to about 0.52 and lowers the finite-barrier mobility to about 5500 cm$^2$/Vs. This term depends strongly on which permittivity applies: with the optical value for CaF$_2$, about 2.05 instead of 6.8, it grows to 0.042 eV/nm, $r^2$ becomes 0.61 and the mobility about 2900 cm$^2$/Vs. A transverse field of 0.1 MV/cm makes the two walls unequal, with $S=0.0755$ and 0.0655 eV/nm, so the rate depends on which wall is rough. Silicon's valley coupling is the least controlled omission: with the Bloch overlap set to one, first-order perturbation theory shifts a level by up to 5.7 meV at $L=2$ nm, against $S\Delta=9.8$ meV. Solving the coupled two-valley equations with the same overlap lowers the ground level by 4 to 12 meV for $L$ between 1.84 and 2.16 nm, with a slope of up to 0.07 eV/nm, as large as $S$ itself. Since that shift can vary with thickness, the absolute mobility is only an order-of-magnitude estimate.

The remaining estimates are for the chosen density of $10^{11}$ cm$^{-2}$, which is low for a transistor that is switched on. Screening, estimated with the CaF$_2$ permittivity, raises the mobility from about 7400 to 9100 cm$^2$/Vs. This is an upper estimate: including the film's form factor and the wavevector dependence of the polarizability gives about 8200 cm$^2$/Vs. The next subband lies 0.238 eV higher and the other valleys 0.112 eV higher (computed with the $1.0\,m_0$ barrier mass; equal masses would give 0.215 eV), against $k_BT=0.026$ eV. At 0.112 eV those valleys hold about 5% of the electrons, and because $\tau$ grows with energy, about 29% of $\langle\tau\rangle$ comes from energies above their edge, so the one-subband average is only approximate. For a full outward step the energy falls by 9.0 meV, while the linear formula gives 9.8 meV. The Born parameter $S\Delta m_t\Lambda^2/\hbar^2$ is 0.39, below one but not negligible. At higher density, screening and the transverse field need to be included from the start. The numerical output lists the remaining values.

## Numbers as computed

```
film thickness L = 2.00 nm
barrier height V0 = 2.40 eV
quantization mass = 0.92 m0
in-plane mass = 0.19 m0
rms roughness = 0.14 nm
correlation length = 4.0 nm
temperature = 300 K
electron density = 1.0e+11 cm^-2
level energy E = 0.07973 eV
hard-wall energy = 0.10218 eV
well wavevector k = 1.3875 nm^-1
barrier decay kappa = 7.4852 nm^-1
penetration 2/kappa = 0.2672 nm
effective width L+2/kappa = 2.2672 nm
probability in barriers = 0.00392
dE/dL, formula = -0.07033 eV/nm
dE/dL, diagonalization = -0.07033 eV/nm
dE/dL, converted = -0.007033 eV/angstrom
dE/dL, hard wall = -0.10218 eV/nm
sensitivity ratio r = 0.6883
rate exponent in L = -5.286
L=1.0 nm: rate ratio 0.2372, deep law 0.2297
L=2.0 nm: rate ratio 0.4738, deep law 0.4712
L=3.0 nm: rate ratio 0.6030, deep law 0.6019
L=5.0 nm: rate ratio 0.7351, deep law 0.7348
L=8.0 nm: rate ratio 0.8237, deep law 0.8236
maximum S at k0 L = 1.0745
maximum S/(V0 k0) = 0.2907
small-ripple gap/(S A) = 0.99991
ripple A=0.198 nm: gap/(S A) = 1.0044
roughness mobility, finite wall = 7431 cm2/Vs
roughness mobility, hard wall = 3520 cm2/Vs
mobility gain = 2.111
screened finite-wall mobility = 9076 cm2/Vs
rough CaF2 barrier mass = 1.00 m0
S with that barrier mass = 0.06933 eV/nm
static permittivity Si = 11.7
static permittivity CaF2 = 6.8
image-charge addition to S = 0.01125 eV/nm
transverse field = 0.10 MV/cm
left-wall S in field = 0.07546 eV/nm
right-wall S in field = 0.06546 eV/nm
one-step energy change = -0.00900 eV
linear estimate of it = -0.00985 eV
valley shift, unit overlap = 0.00569 eV
second subband spacing = 0.2379 eV
other valleys lie higher by = 0.1124 eV
thermal energy kT = 0.02585 eV
density/(2D thermal capacity) = 0.0244
1 nm barrier factor = 3.15e-07
Born strength = 0.393
```
